\section*{Decay of a shallow surface corrugation by Mullins surface diffusion}

\section*{1. What has to be decided}

A corrugated semiconductor surface is to be smoothed by annealing, and the time must be estimated. Besides the material data, two choices affect the answer strongly. The first is the power of the wavelength used to carry a decay time from one corrugation to another. The second is which surface property to insert: the surface energy $\gamma$, or the stiffness $\tilde\gamma=\gamma+\gamma''$, where primes on $\gamma$ denote derivatives with respect to the tilt angle $\theta$.

For a shallow corrugation that relaxes by surface diffusion, the amplitude obeys the Mullins law
\begin{equation}
a(t)=a(0)\,e^{-Bq^4t},\qquad
B=\frac{\nu D_s\Omega^2\tilde\gamma}{k_BT}.
\label{eq:result}
\end{equation}
Here $q=2\pi/\lambda$ is the wave number, $\Omega$ the atomic volume, $\nu$ the number of surface sites per area, and $D_s$ the mass-transfer diffusivity defined in Section 4. The rate is proportional to $\gamma$ itself when $\gamma$ is isotropic, since then $\gamma''=0$.

\section*{2. Model and conventions}

The surface height is $h(x,t)$, uniform along $y$, with the crystal below it. Its slope is $p=h_x=\tan\theta$, and arc length satisfies $ds=\sqrt{1+p^2}\,dx$. Energies and currents are taken per unit width along $y$. The assumptions are these:
\begin{itemize}
\item The surface is rough in the thermodynamic sense, so $\gamma(\theta)$ is smooth at the mean orientation $\theta=0$, and $\tilde\gamma>0$.
\item The crystal is free of stress.
\item Atoms move along the surface; transport through the crystal and the vapour is neglected.
\item Mobile adatoms are dilute and in local equilibrium with the surface beneath them.
\end{itemize}
Section 8 relaxes the last two assumptions and examines the first.

\section*{3. Chemical potential of a curved surface}

A surface element of projected length $dx$ has true length $\sqrt{1+p^2}\,dx$, so the energy is
\begin{equation}
E=\int f(h_x)\,dx,\qquad f(p)=\gamma(\arctan p)\sqrt{1+p^2}.
\end{equation}
Change the height by $\delta h$ and integrate by parts. The boundary term vanishes for a periodic profile:
\begin{equation}
\delta E=\int f'(h_x)\,\delta h_x\,dx=-\int f''(h_x)\,h_{xx}\,\delta h\,dx .
\end{equation}
The number of atoms added is $\int\delta h\,dx/\Omega$. The energy per added atom, measured from that of a flat surface, is therefore
\begin{equation}
\mu=-\Omega f''(h_x)\,h_{xx}.
\label{eq:mu}
\end{equation}

To find $f''$, use $d\theta/dp=1/(1+p^2)$. The first derivative is
\begin{equation}
f'=\frac{\gamma'+p\gamma}{\sqrt{1+p^2}}.
\end{equation}
Differentiating again gives
\begin{align}
f''&=\frac{1}{\sqrt{1+p^2}}\left[\frac{\gamma''}{1+p^2}+\gamma+\frac{p\gamma'}{1+p^2}\right]-\frac{p(\gamma'+p\gamma)}{(1+p^2)^{3/2}}\nonumber\\
&=\frac{\gamma''+(1+p^2)\gamma+p\gamma'-p\gamma'-p^2\gamma}{(1+p^2)^{3/2}}
=\frac{\gamma+\gamma''}{(1+p^2)^{3/2}}.
\label{eq:stiff}
\end{align}
The stiffness appears because a tilt both lengthens the surface and changes its energy per area. At small slope, $\mu=-\Omega\tilde\gamma h_{xx}$. A crest has $h_{xx}<0$ and hence $\mu>0$, so atoms tend to leave it for the troughs.

\section*{4. Current of atoms along the surface}

Let $c_0$ be the equilibrium adatom density on a flat surface and $D_a$ the diffusivity of one adatom. Local equilibrium of a dilute adatom gas gives $c=c_0e^{\mu/k_BT}$. Fick's law along the surface is then
\begin{equation}
J=-D_a\frac{\partial c}{\partial s}
=-\frac{D_ac_0}{k_BT}\,e^{\mu/k_BT}\frac{\partial\mu}{\partial s}
\simeq-\frac{\nu D_s}{k_BT}\frac{\partial\mu}{\partial s},
\qquad \nu D_s\equiv c_0D_a .
\label{eq:current}
\end{equation}
The last form requires $|\mu|\ll k_BT$. The definition matters in practice. With an adatom coverage $c_0/\nu=0.01$, the diffusivity of a single adatom is 100 times $D_s$, and inserting it in place of $D_s$ would make the decay 100 times too fast.

\section*{5. Conservation of matter and the decay law}

The column between $x$ and $x+dx$ holds $h\,dx/\Omega$ atoms per unit width, up to a constant. It gains $J(x)$ and loses $J(x+dx)$ per unit time, so
\begin{equation}
h_t=-\Omega J_x .
\label{eq:cons}
\end{equation}
For isotropic $\gamma$ and $D_s$, insert (\ref{eq:mu}), (\ref{eq:stiff}) and (\ref{eq:current}), with $\partial_s=(1+h_x^2)^{-1/2}\partial_x$. The minus signs in $\mu$ and in Fick's law cancel in $J$, and the one in (\ref{eq:cons}) remains:
\begin{equation}
h_t=-B\,\partial_x\!\left[\frac{1}{\sqrt{1+h_x^2}}\,\partial_x\frac{h_{xx}}{(1+h_x^2)^{3/2}}\right].
\label{eq:full}
\end{equation}
To first order in the slope, and now for anisotropic $\gamma$ as well, this becomes
\begin{equation}
h_t=-B\,h_{xxxx}.
\end{equation}
For $h=a(t)\cos qx$, four derivatives give $h_{xxxx}=q^4h$. Hence $\dot a=-Bq^4a$, whose solution is (\ref{eq:result}). Two powers of $q$ come from the curvature, one from the gradient that drives the current, and one from the divergence that turns current into a change of height.

The equation is linear, so each Fourier component of a shallow profile decays independently. The third harmonic decays 81 times as fast as the fundamental, and a periodic pattern with sharp edges soon approaches a sinusoid.

\section*{6. Two numerical tests}

A polygonal surface with 128 points per period was evolved from its own energy and from conservation of matter, without using the curvature formula or the fourth-derivative equation. In units with $B=1$ and period $2\pi$, three superposed modes $n=1,2,3$ of amplitude $10^{-3}/n$ decayed at the rates 0.9996, 15.974 and 80.71. The law gives 1, 16 and 81.

The small deficits come from the grid. With point spacing $\Delta$, a second difference multiplies $\cos nx$ by
\begin{equation}
-\frac{4}{\Delta^2}\sin^2\frac{n\Delta}{2}\simeq-n^2\left(1-\frac{n^2\Delta^2}{12}\right).
\end{equation}
Two of them give a rate $n^4(1-n^2\Delta^2/6)$. For $n=3$ and $\Delta=2\pi/128$ this is 80.71, as found.

The second test separates $\gamma$ from $\tilde\gamma$. Take $\gamma=1+0.03\cos4\theta$. At $\theta=0$ the surface energy is 1.03, while $\tilde\gamma=1.03-16\times0.03=0.55$. The polygon decayed at the rate 0.5498. An anisotropy of three per cent in the energy has nearly halved the rate, because two derivatives of $\cos4\theta$ bring a factor of 16. If $\tilde\gamma$ were negative, the linear equation would make the corrugation grow.

\section*{7. How shallow is shallow?}

The first effect of finite slope follows from (\ref{eq:full}), still for isotropic $\gamma$. Write $\varepsilon=qa$, $C_n=\cos nqx$ and $S_n=\sin nqx$, so that $h_x=-\varepsilon S_1$ and $h_{xx}=-q\varepsilon C_1$. With $C_1S_1^2=(C_1-C_3)/4$, the curvature factor is
\begin{equation}
\frac{h_{xx}}{(1+h_x^2)^{3/2}}\simeq-q\varepsilon\left[\left(1-\tfrac38\varepsilon^2\right)C_1+\tfrac38\varepsilon^2C_3\right].
\end{equation}
Its $x$ derivative is
\begin{equation}
q^2\varepsilon\left[\left(1-\tfrac38\varepsilon^2\right)S_1+\tfrac98\varepsilon^2S_3\right].
\end{equation}
Multiply by $(1+h_x^2)^{-1/2}\simeq1-\frac12\varepsilon^2S_1^2$ and use $S_1^3=(3S_1-S_3)/4$. This removes a further $\frac38\varepsilon^2S_1$ and adds $\frac18\varepsilon^2S_3$:
\begin{equation}
q^2\varepsilon\left[\left(1-\tfrac34\varepsilon^2\right)S_1+\tfrac54\varepsilon^2S_3\right].
\end{equation}
Applying $-B\,\partial_x$ and reading off the coefficient of $C_1$ gives
\begin{equation}
\dot a=-Bq^4a\left(1-\tfrac34q^2a^2\right).
\label{eq:slope}
\end{equation}
The weaker curvature and the longer diffusion path each contribute half of the slowing. The third harmonic produced here has an amplitude of order $\varepsilon^2a$. It acts back on the fundamental through terms that contain two more factors of $\varepsilon$, so its effect on the rate is of relative order $\varepsilon^4$.

To the same order, $-da/[a(1-\frac34q^2a^2)]\simeq-(1/a+\frac34q^2a)\,da$. Integrating from $a_0$ to $a$,
\begin{equation}
Bq^4t=\ln\frac{a_0}{a}+\frac38q^2\left(a_0^2-a^2\right).
\label{eq:lag}
\end{equation}
The last term is the lag of $\ln a$ behind the exponential law.

\section*{8. Competing processes and the rough-surface condition}

\textbf{Slow adatom exchange.} Suppose that adatoms exchange with the surface at a finite rate $k$, and that their density adjusts quickly compared with the height. Then
\begin{equation}
0=D_ac_{xx}+k(c_{\rm eq}-c).
\end{equation}
For the cosine parts, $\hat c=\hat c_{\rm eq}/(1+q^2\ell^2)$ with $\ell^2=D_a/k$. The current is reduced by the same factor, so the decay rate is
\begin{equation}
\frac{Bq^4}{1+q^2\ell^2}.
\end{equation}
For $q\ell\ll1$ this is the Mullins law. For $q\ell\gg1$ it becomes $Bq^2/\ell^2$: exchange limits the decay, $D_a$ cancels, and the fourth power is replaced by the second.

\textbf{Bulk diffusion.} In the crystal, with $z$ pointing upwards, the steady potential obeys Laplace's equation and decays as $\mu_s e^{qz}$, where $\mu_s=\Omega\tilde\gamma q^2h$. With bulk diffusivity $D_b$, the flux reaching the surface from below is $-(D_b/\Omega k_BT)\,q\mu_s$. Multiplied by $\Omega$, it adds to the decay rate the term
\begin{equation}
\frac{D_b\tilde\gamma\Omega q^3}{k_BT}.
\end{equation}
Its ratio to $Bq^4$ is $D_b/(\nu D_s\Omega q)$, which grows in proportion to the wavelength.

\textbf{Evaporation.} At vapour pressure $P$ and atomic mass $m$, the one-way equilibrium flux is $\Phi=P/\sqrt{2\pi mk_BT}$, if every arriving atom sticks. A surface with potential $\mu$ emits an excess $\Phi\mu/k_BT$. The added decay rate is $\Phi\tilde\gamma\Omega^2q^2/k_BT$, and its ratio to $Bq^4$ is $\Phi/(\nu D_sq^2)$.

\textbf{Roughening.} Take the same stiffness in both surface directions. Each thermal height mode of wave vector $\mathbf k$ has mean energy $k_BT/2$, so over a region of size $L$ with short cutoff $\ell_0$
\begin{equation}
\langle h^2\rangle=\int\!\frac{d^2k}{(2\pi)^2}\frac{k_BT}{\tilde\gamma k^2}
=\frac{k_BT}{2\pi\tilde\gamma}\ln\frac{L}{\ell_0}.
\end{equation}
The lattice favours heights that are multiples of the layer height $d$, through an energy proportional to $\cos(2\pi h/d)$. Averaged over Gaussian fluctuations, this cosine becomes
\begin{equation}
e^{-\frac12(2\pi/d)^2\langle h^2\rangle}=\left(\frac{L}{\ell_0}\right)^{-\pi k_BT/\tilde\gamma d^2}.
\end{equation}
The pinning energy of an area $L^2$ thus varies as $L^{2-\pi k_BT/\tilde\gamma d^2}$. Bending the surface by one layer over the distance $L$ costs about $\tilde\gamma(d/L)^2L^2$, which does not depend on $L$. To first order in the pinning, the lattice therefore loses its hold at large scale above
\begin{equation}
k_BT_R=\frac{2\tilde\gamma d^2}{\pi}.
\label{eq:rough}
\end{equation}
Below $T_R$ the surface has a facet, $\gamma(\theta)$ has a cusp there, and the expansion that led to (\ref{eq:result}) is not available.

\section*{9. Worked example: annealing germanium}

Consider Ge(001) in vacuum at 1100~K, with $\lambda=1000$~nm and $a_0=20$~nm. Rough inputs are a lattice constant of 0.566~nm, $\gamma=\tilde\gamma=6.0$~eV/nm$^2$ and $D_s=10^{-8}$~cm$^2$/s, which is $10^6$~nm$^2$/s. The cubic cell holds eight atoms, and its (001) face holds two surface sites, so
\begin{equation}
\Omega=\frac{0.566^3}{8}=0.02267~\mathrm{nm^3},\qquad
\nu=\frac{2}{0.566^2}=6.243~\mathrm{nm^{-2}}.
\end{equation}
With $k_BT=0.09479$~eV,
\begin{equation}
B=\frac{6.243\times10^6\times0.02267^2\times6.0}{0.09479}
=2.03\times10^5~\mathrm{nm^4/s}.
\end{equation}
The wave number is $6.283\times10^{-3}$~nm$^{-1}$, which gives
\begin{equation}
Bq^4=3.16\times10^{-4}~\mathrm{s^{-1}},\qquad
\tau=\frac{1}{Bq^4}=3161~\mathrm{s}\approx53~\mathrm{min}.
\end{equation}
After one hour the amplitude is $20\,e^{-1.14}=6.4$~nm. At half the wavelength, with temperature and material unchanged, the decay time is 16 times shorter, 198~s. These digits serve to follow the arithmetic; the uncertainty of $D_s$ leaves at best the order of magnitude.

The neglected effects can now be sized for the same numbers.
\begin{itemize}
\item \textbf{Slope.} The largest initial slope is 0.126, and (\ref{eq:slope}) gives an initial slowing of 1.2\%. After one decay time, (\ref{eq:lag}) predicts a lag of 0.00512 in $\ln a$. The polygon started at this slope gave 0.00511.
\item \textbf{Linearized adatom density.} The largest $\mu/k_BT$ is $1.1\times10^{-3}$, so replacing the exponential in (\ref{eq:current}) by one is safe.
\item \textbf{Exchange.} For an assumed $\ell=10$~nm the rate falls by 0.39\%.
\item \textbf{Bulk diffusion.} With a rough $D_b=10^{-13}$~cm$^2$/s, it adds 1.1\% to the rate. With these inputs it would equal surface diffusion at a wavelength about 90 times longer, where evaporation would be of similar size.
\item \textbf{Evaporation.} At a rough vapour pressure of $3\times10^{-8}$~Torr, it adds 0.015\% to the rate. The mean surface recedes by 2.7~nm in one decay time, but a uniform recession leaves the amplitude unchanged.
\end{itemize}

The rough-surface condition has much less margin. With $d=0.1415$~nm, a quarter of the lattice constant, (\ref{eq:rough}) gives $T_R=888$~K, below the annealing temperature. At 1100~K, however, a stiffness above 7.44~eV/nm$^2$ would put the surface in the faceted state, and that is just 24\% above the assumed value. Suppose $\gamma=\gamma_0(1-e\cos4\theta)$ with $\gamma_0=6.0$~eV/nm$^2$ and $e>0$, so that (001) is a minimum of the energy. Then $\tilde\gamma=\gamma_0(1+15e)$, and $e=0.016$ is enough to reach the limit.

\section*{10. The model beside real germanium}

The temperature lies about 100~K below the melting point of germanium. The least certain number is $D_s$, which depends strongly on temperature and on adsorbed species such as hydrogen. A tenfold change moves the decay time to about 5~min or 9~h. The assumption most open to doubt is isotropy, since a real (001) surface is reconstructed and its energy depends on orientation. With the anisotropy of Section 6, the stiffness would be $0.55/1.03=0.53$ of the surface energy, and at fixed $\gamma(0)$ the decay time would rise from 53 to about 99~min. With the opposite sign of anisotropy, the surface could be faceted and the exponential law would not apply. The value of 888~K is thus a consistency check on the assumed stiffness and does not predict the transition temperature of Ge(001).

Carrying a measured decay time to another wavelength by the factor $(\lambda_2/\lambda_1)^4$ avoids the need to know $D_s$ and $\tilde\gamma$ separately. It requires the same temperature, orientation and surface condition, a crystal free of stress, small slopes, a rough surface, and wavelengths at which surface diffusion dominates and $q\ell\ll1$. These statements concern a single Fourier component; the crest height of a pattern with several harmonics need not decay exponentially at first. If the decay of one component is not exponential at small slope, or its decay time follows another power of $\lambda$, at least one of these conditions has failed. The full set of values is in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
TESTS ON THE POLYGON (scaled units, B = 1)
decay rate of mode 1: 0.9996 (law: 1)
decay rate of mode 2: 15.9743 (law: 16)
decay rate of mode 3: 80.7075 (law: 81)
anisotropic case, surface energy: 1.030
anisotropic case, stiffness: 0.550
anisotropic case, measured rate: 0.5498
INPUTS (rough Ge values and model choices)
temperature: 1100 K
lattice constant: 0.566 nm
surface energy = stiffness: 6.0 eV/nm^2
surface diffusivity: 1.0e-08 cm^2/s
bulk diffusivity: 1.0e-13 cm^2/s
vapour pressure: 3.0e-08 Torr
atomic mass: 72.6 u
wavelength: 1000 nm
initial amplitude: 20 nm
adatom coverage: 0.01 per site
adatom exchange length: 10 nm
INTERMEDIATE VALUES
thermal energy: 0.09479 eV
atomic volume: 0.02267 nm^3
surface site density: 6.243 nm^-2
layer height: 0.1415 nm
wave number: 6.28319e-03 nm^-1
MAIN RESULTS
Mullins coefficient B: 2.030e+05 nm^4/s
decay rate: 3.164e-04 s^-1
decay time: 3161 s = 52.7 min
amplitude after one hour: 6.40 nm
decay time at half the wavelength: 198 s
NEGLECTED EFFECTS
initial maximum slope: 0.1257
initial slowing by finite slope: 1.18 %
lag in ln(amplitude) after one decay time, polygon: 0.00511
lag in ln(amplitude) after one decay time, formula: 0.00512
largest chemical potential / thermal energy: 1.13e-03
relative error of linearized adatom density: 1.6e-07
slowing by finite adatom exchange: 0.39 %
bulk diffusion rate / surface rate: 1.12 %
evaporation rate / surface rate: 0.0151 %
uniform recession in one decay time: 2.7 nm
roughening temperature for this stiffness: 888 K
stiffness at which the surface would facet: 7.44 eV/nm^2
\end{verbatim}
